# Permittivity of equal 90 degree twins: arithmetic and harmonic means: test program

```python
"""
Result under test: equal 90 degree twins of a tetragonal ferroelectric have
    eps_n = (eps_a + eps_c)/2             along the wall normal n,
    eps_t = 2 eps_a eps_c/(eps_a + eps_c) along t, in the wall and in the
                                          plane of the two polar axes.
eps_c, eps_a : relative permittivity along and across the polar axis.
m = (eps_a + eps_c)/2 and q = (eps_c - eps_a)/2 : components of the layer
tensor in the (n, t) frame, where the two twins have off-diagonals +q and -q.
Layers are purely dielectric in this result, and walls are flat, fixed and
uncharged. Material inputs are rough round values
typical of barium titanate at room temperature.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import splu


def solve_cell(layer, tensors, nx, ny, hx, hy, pinned):
    """Linear finite elements on a periodic grid of triangles.
    Returns the mean-D tensor and the local field for unit applied fields.
    Pinned nodes have zero potential fluctuation."""
    i, j = (g.ravel() for g in np.meshgrid(np.arange(nx), np.arange(ny),
                                           indexing="ij"))

    def node(a, b):
        return (a % nx) * ny + b % ny

    n00, n10 = node(i, j), node(i + 1, j)
    n01, n11 = node(i, j + 1), node(i + 1, j + 1)
    count = 2 * nx * ny
    rows = np.arange(count)

    def difference(plus, minus, step):
        values = np.concatenate([np.ones(count), -np.ones(count)]) / step
        return csr_matrix((values, (np.concatenate([rows, rows]),
                                    np.concatenate([plus, minus]))),
                          shape=(count, nx * ny))

    grad = [difference(np.concatenate([n10, n11]),
                       np.concatenate([n00, n01]), hx),
            difference(np.concatenate([n01, n11]),
                       np.concatenate([n00, n10]), hy)]
    eps = np.asarray(tensors)[layer]
    stiffness = sum(grad[a].T @ diags(eps[:, a, b]) @ grad[b]
                    for a in range(2) for b in range(2)).tocsr()
    load = np.column_stack([sum(grad[a].T @ eps[:, a, b] for a in range(2))
                            for b in range(2)])
    free = np.setdiff1d(np.arange(nx * ny), pinned)
    potential = np.zeros((nx * ny, 2))
    potential[free] = splu(stiffness[free][:, free].tocsc()).solve(load[free])
    field = np.stack([-(g @ potential) for g in grad], axis=1)
    field += np.eye(2)
    return np.einsum("kab,kbc->ac", eps, field) / count, field


# Rows are n and t written in the crystal axes x, y of the grid
TWIN = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2)


def diagonal_laminate(layer_tensors):
    """Layers stacked along (1,1); tensors are given in crystal axes."""
    size = len(layer_tensors)
    i, j = (g.ravel() for g in np.meshgrid(np.arange(size), np.arange(size),
                                           indexing="ij"))
    layer = np.concatenate([i + j, i + j + 1]) % size
    mean_d, field = solve_cell(layer, layer_tensors, size, size, 1.0, 1.0, [0])
    return TWIN @ mean_d @ TWIN.T, TWIN @ field @ TWIN.T, layer


def twin_means(across, along):
    return (across + along) / 2, 2 * across * along / (across + along)


# Test: both means, local field and unequal fractions, from the field equation
for across, along in [(4000.0, 150.0), (300.0, 80.0), (50.0, 90.0)]:
    first, second = np.diag([along, across]), np.diag([across, along])
    tensor, field, layer = diagonal_laminate([first] * 4 + [second] * 4)
    assert np.allclose(tensor, np.diag(twin_means(across, along)),
                       rtol=1e-8, atol=1e-6)
    local_ratio = (across - along) / (across + along)
    assert np.allclose(field[layer < 4][:, 0, 1], local_ratio, atol=1e-8)
    assert np.allclose(field[layer >= 4][:, 0, 1], -local_ratio, atol=1e-8)
    assert np.allclose(field[:, 0, 0], 1.0, atol=1e-8)
    tensor = diagonal_laminate([first] * 3 + [second] * 5)[0]
    f, m, q = 3 / 8, (across + along) / 2, (along - across) / 2
    expected = [[m, (2 * f - 1) * q],
                [(2 * f - 1) * q, m - 4 * f * (1 - f) * q**2 / m]]
    assert np.allclose(tensor, expected, rtol=1e-8, atol=1e-6)


def normal_component(across, along, angle):
    """eps_nn of a layer whose polar axis makes this angle with n."""
    return along * np.cos(angle)**2 + across * np.sin(angle)**2


# Test: mirror-paired layers with several polar-axis angles
angles = np.radians([10, 45, 70, 30, -10, -45, -70, -30])
layers = []
for angle in angles:
    axis = TWIN.T @ np.array([np.cos(angle), np.sin(angle)])
    layers.append(900.0 * np.eye(2) + (100.0 - 900.0) * np.outer(axis, axis))
mean_inverse = np.mean(1 / normal_component(900.0, 100.0, angles))
assert np.allclose(diagonal_laminate(layers)[0],
                   np.diag([1 / mean_inverse, 900.0 * 100.0 * mean_inverse]),
                   rtol=1e-8, atol=1e-6)

# Piezoelectric layers. Units: stress GPa, field GV/m, D in C/m2.
EPS0 = epsilon_0 * 1e9
clamped_a, clamped_c = 2200.0, 60.0
c11, c12, c13, c33, c44, c66 = 220.0, 110.0, 110.0, 150.0, 60.0, 130.0
e31, e33, e15 = -0.7, 6.7, 34.0
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
stiff = np.diag([c11, c11, c33, c44, c44, c66])
stiff[0, 1] = stiff[1, 0] = c12
stiff[0, 2] = stiff[2, 0] = stiff[1, 2] = stiff[2, 1] = c13
piezo = np.zeros((3, 6))
piezo[2, :3] = e31, e31, e33
piezo[0, 4] = piezo[1, 3] = e15


def layer_matrix(angle, coupling=1.0):
    """(strain, E) -> (stress, D), axes (n, b, t); polar axis turned about b."""
    s, c = np.sin(angle), np.cos(angle)
    rot = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
    c4, e3 = np.zeros((3, 3, 3, 3)), np.zeros((3, 3, 3))
    for row, (i, j) in enumerate(PAIRS):
        e3[:, i, j] = e3[:, j, i] = coupling * piezo[:, row]
        for col, (k, l) in enumerate(PAIRS):
            c4[i, j, k, l] = c4[j, i, k, l] = stiff[row, col]
            c4[i, j, l, k] = c4[j, i, l, k] = stiff[row, col]
    c4 = np.einsum("ai,bj,ck,dl,ijkl->abcd", rot, rot, rot, rot, c4)
    e3 = np.einsum("ai,bj,ck,ijk->abc", rot, rot, rot, e3)
    out = np.zeros((9, 9))
    for row, (i, j) in enumerate(PAIRS):
        out[6:, row] = e3[:, i, j]
        out[row, 6:] = -e3[:, i, j]
        for col, (k, l) in enumerate(PAIRS):
            out[row, col] = c4[i, j, k, l]
    out[6:, 6:] = EPS0 * rot @ np.diag([clamped_a, clamped_a,
                                        clamped_c]) @ rot.T
    return out


NORMAL, PARALLEL = [0, 4, 5, 6], [1, 2, 3, 7, 8]


def piezo_laminate(matrices):
    """Continuous traction, D_n, in-plane strain and in-plane E."""
    sums = [0, 0, 0, 0]
    for mat in matrices:
        inv = np.linalg.inv(mat[np.ix_(NORMAL, NORMAL)])
        b = mat[np.ix_(NORMAL, PARALLEL)]
        c = mat[np.ix_(PARALLEL, NORMAL)]
        d = mat[np.ix_(PARALLEL, PARALLEL)]
        parts = [inv, inv @ b, c @ inv, d - c @ inv @ b]
        sums = [old + new / len(matrices) for old, new in zip(sums, parts)]
    core = np.linalg.inv(sums[0])
    out = np.zeros((9, 9))
    out[np.ix_(NORMAL, NORMAL)] = core
    out[np.ix_(NORMAL, PARALLEL)] = core @ sums[1]
    out[np.ix_(PARALLEL, NORMAL)] = sums[2] @ core
    out[np.ix_(PARALLEL, PARALLEL)] = sums[3] + sums[2] @ core @ sums[1]
    return out


def relaxed_permittivity(mat, released):
    """Permittivity with the listed stresses zero and other strains zero."""
    e = mat[6:, released]
    c = mat[np.ix_(released, released)]
    return (mat[6:, 6:] + e @ np.linalg.solve(c, e.T)) / EPS0


ALL_STRESSES, TRACTION = list(range(6)), [0, 4, 5]
single = relaxed_permittivity(layer_matrix(0.0), ALL_STRESSES)
eps_a, eps_c = single[0, 0], single[2, 2]
eps_n, eps_t = twin_means(eps_a, eps_c)
clamped_n, clamped_t = twin_means(clamped_a, clamped_c)
ANGLES = [np.pi / 4, 3 * np.pi / 4]
uncoupled = piezo_laminate([layer_matrix(x, 0.0) for x in ANGLES])
assert np.allclose(np.diag(uncoupled[6:, 6:]) / EPS0,
                   [clamped_n, clamped_a, clamped_t], rtol=1e-9)
coupled = piezo_laminate([layer_matrix(x) for x in ANGLES])
stress_free = relaxed_permittivity(coupled, ALL_STRESSES)
mean_clamped = coupled[6:, 6:] / EPS0
# Test: normal field sees fully stress-free layers, tangential field does not
assert np.isclose(stress_free[0, 0], eps_n, rtol=1e-8)
part = relaxed_permittivity(layer_matrix(ANGLES[0]), TRACTION)
assert np.isclose(stress_free[2, 2],
                  part[2, 2] - part[0, 2]**2 / part[0, 0], rtol=1e-8)
assert clamped_t < stress_free[2, 2] < eps_t

# Plate with electrodes that cut the walls; lengths in domain widths
m, q = eps_n, (eps_c - eps_a) / 2


def plate(thickness, cells):
    nx, ny = 2 * cells, thickness * cells
    column = np.repeat(np.arange(nx), ny)
    layer = np.tile((column >= cells).astype(int), 2)
    tensors = [[[m, q], [q, m]], [[m, -q], [-q, m]]]
    apparent = solve_cell(layer, tensors, nx, ny, 1 / cells, 1 / cells,
                          np.arange(nx) * ny)[0][1, 1]
    return apparent, thickness * (1 - eps_t / apparent)


_, offset_coarse = plate(4, 32)
_, offset_thick = plate(8, 32)
film_eps, offset = plate(4, 64)
# The offset length must not depend on plate thickness
assert abs(offset_thick / offset_coarse - 1) < 0.01
# Corner singularities at the electrodes limit mesh accuracy to some percent
assert abs(offset_coarse / offset - 1) < 0.10

# Example geometry and rough material values, SI units
width, thickness, wall = 500e-9, 0.5e-3, 5e-9
applied, p_s, c_over_a = 1e4, 0.26, 1.01
density, conductivity = 6000.0, 1e-10
local_n = -q / m * applied

# Test: net polarization along t when alternate walls move by +u and -u
x = (np.arange(200000) + 0.5) / 100000 - 0.5
shift = 0.1
inside = (x > -shift) & (x < 1 + shift)
sampled = np.mean(np.where(inside, 1, -1)) * p_s / np.sqrt(2)
assert np.isclose(sampled, np.sqrt(2) * p_s * shift, rtol=1e-3)
doubling_shift = epsilon_0 * eps_t * applied * width / (np.sqrt(2) * p_s)

tilt_n = normal_component(eps_a, eps_c, np.arctan(c_over_a))
wall_inverse = quad(lambda a: 1 / normal_component(eps_a, eps_c, a),
                    -np.pi / 4, np.pi / 4)[0] / (np.pi / 2)
wall_fraction = wall / width
graded_n = 1 / ((1 - wall_fraction) / m + wall_fraction * wall_inverse)
fraction = 0.45
unequal_t = m - 4 * fraction * (1 - fraction) * q**2 / m
changed_n, changed_t = twin_means(1.2 * eps_a, eps_c)
rotation = epsilon_0 * eps_a * applied / np.sqrt(2) / p_s
sound = np.sqrt(c44 * 1e9 / density)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Rough inputs, barium titanate at room temperature")
show("clamped eps_a", clamped_a)
show("clamped eps_c", clamped_c)
print("c11 c12 c13 c33 c44 c66:", c11, c12, c13, c33, c44, c66, "GPa")
print("e31 e33 e15:", e31, e33, e15, "C/m2")
show("spontaneous polarization", p_s * 100, "uC/cm2")
show("c/a", c_over_a)
show("domain width", width * 1e9, "nm")
show("wall thickness", wall * 1e9, "nm")
show("plate thickness", thickness * 1e3, "mm")
show("applied field", applied * 1e-5, "kV/cm")
show("density", density, "kg/m3")
show("conductivity", conductivity, "S/m")
print("Main results, stress-free single-domain constants")
show("eps_a", eps_a)
show("eps_c", eps_c)
show("m", m)
show("q", q)
show("eps_n, arithmetic mean", eps_n)
show("eps_t, harmonic mean", eps_t)
show("eps_n/eps_t", eps_n / eps_t)
show("local |E_n| for field along t", local_n * 1e-5, "kV/cm", 3)
show("angle of local field from t",
     np.degrees(np.arctan(local_n / applied)), "deg", 3)
show("capacitance per area, field along n",
     epsilon_0 * eps_n / thickness * 1e5, "nF/cm2", 3)
show("capacitance per area, field along t",
     epsilon_0 * eps_t / thickness * 1e5, "nF/cm2", 3)
print("Piezoelectric coupling")
show("eps_n, coupled twins, zero mean stress", stress_free[0, 0])
show("eps_t, coupled twins, zero mean stress", stress_free[2, 2])
show("change of eps_t by coupling",
     100 * (stress_free[2, 2] / eps_t - 1), "%", 3)
show("eps_n, coupled twins, zero mean strain", mean_clamped[0, 0])
show("eps_t, coupled twins, zero mean strain", mean_clamped[2, 2])
show("arithmetic mean of clamped constants", clamped_n)
show("harmonic mean of clamped constants", clamped_t)
show("shear-wave scale of plate", sound / (2 * thickness) * 1e-6, "MHz", 2)
show("shear-wave scale of one domain", sound / (2 * width) * 1e-9, "GHz", 2)
print("Other neglected effects, for purely dielectric layers")
show("wall shift that doubles eps_t", doubling_shift * 1e9, "nm", 2)
show("eps_t at fraction 0.45", unequal_t)
show("eps_nt at fraction 0.45", (2 * fraction - 1) * q)
show("change of eps_n by tetragonal tilt", 100 * (tilt_n / m - 1), "%", 2)
show("change of eps_n by wall thickness", 100 * (graded_n / m - 1), "%", 2)
show("change of eps_t by wall thickness", 100 * (m / graded_n - 1), "%", 2)
show("electrode offset length / domain width", offset, "", 2)
show("offset change on halving mesh",
     100 * (offset / offset_coarse - 1), "%", 2)
show("electrode change of eps_t, plate",
     100 * offset * width / thickness, "%", 2)
show("apparent eps_t, film 4 domain widths thick", film_eps, "", 2)
show("polarization rotation, field along n", rotation * 1e3, "mrad", 2)
show("leakage frequency, using eps_c",
     conductivity / (2 * np.pi * epsilon_0 * eps_c), "Hz", 2)
show("change of eps_n for eps_a +20%", 100 * (changed_n / eps_n - 1), "%", 3)
show("change of eps_t for eps_a +20%", 100 * (changed_t / eps_t - 1), "%", 2)
print("all tests passed")
```

Output:

```
Rough inputs, barium titanate at room temperature
clamped eps_a: 2200
clamped eps_c: 60
c11 c12 c13 c33 c44 c66: 220.0 110.0 110.0 150.0 60.0 130.0 GPa
e31 e33 e15: -0.7 6.7 34.0 C/m2
spontaneous polarization: 26 uC/cm2
c/a: 1.01
domain width: 500 nm
wall thickness: 5 nm
plate thickness: 0.5 mm
applied field: 0.1 kV/cm
density: 6000 kg/m3
conductivity: 1e-10 S/m
Main results, stress-free single-domain constants
eps_a: 4376
eps_c: 136
m: 2256
q: -2120
eps_n, arithmetic mean: 2256
eps_t, harmonic mean: 263.8
eps_n/eps_t: 8.552
local |E_n| for field along t: 0.094 kV/cm
angle of local field from t: 43.2 deg
capacitance per area, field along n: 4 nF/cm2
capacitance per area, field along t: 0.467 nF/cm2
Piezoelectric coupling
eps_n, coupled twins, zero mean stress: 2256
eps_t, coupled twins, zero mean stress: 201.1
change of eps_t by coupling: -23.8 %
eps_n, coupled twins, zero mean strain: 1151
eps_t, coupled twins, zero mean strain: 120.1
arithmetic mean of clamped constants: 1130
harmonic mean of clamped constants: 116.8
shear-wave scale of plate: 3.2 MHz
shear-wave scale of one domain: 3.2 GHz
Other neglected effects, for purely dielectric layers
wall shift that doubles eps_t: 0.032 nm
eps_t at fraction 0.45: 283.7
eps_nt at fraction 0.45: 212
change of eps_n by tetragonal tilt: 0.94 %
change of eps_n by wall thickness: -4 %
change of eps_t by wall thickness: 4.2 %
electrode offset length / domain width: 0.7
offset change on halving mesh: -3.5 %
electrode change of eps_t, plate: 0.07 %
apparent eps_t, film 4 domain widths thick: 3.2e+02
polarization rotation, field along n: 1.1 mrad
leakage frequency, using eps_c: 0.013 Hz
change of eps_n for eps_a +20%: 19.4 %
change of eps_t for eps_a +20%: 0.5 %
all tests passed
```
